# Spin-orbit correction to gallium-carbon atomisation energies, with its first correction: a program that tests the result

```python
"""
Result under test: a 2P atom with splitting Delta between J=1/2 and J=3/2
has its ground level 2*Delta/3 below the spin-orbit-free energy. A molecule
without first-order spin-orbit energy then has its computed atomisation
energy reduced by 2*Delta/3 per such atom.
Symbols: zeta = spin-orbit constant in zeta L.S; D = orbital energy gap;
g = strength of the one-electron operator g (l/r^3).s in atomic units.
Molecular example: trimethylgallium, nonrelativistic Hartree-Fock.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, scf, lib

lib.num_threads(1)
eV = const.e
wavenumber_eV = const.h * const.c * 100 / eV
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
kB_eV = const.k / eV

# Input splitting and the derived lowering.
delta_cm = 826.0
delta = delta_cm * wavenumber_eV
lowering = 2 * delta / 3
zeta = 2 * delta / 3

# Explicit angular momentum matrices in the real p basis x, y, z.
spin = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]], dtype=complex)
orbital = np.zeros((3, 3, 3), dtype=complex)
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    orbital[a, b, c] = -1j
    orbital[a, c, b] = 1j
LS = sum(np.kron(orbital[a], spin[a]) for a in range(3))
levels = np.linalg.eigvalsh(zeta * LS)
assert np.ptp(levels[:2]) < 1e-12 and np.ptp(levels[2:]) < 1e-12
assert abs(levels[2] - levels[0] - delta) < 1e-12
assert abs(levels.mean() - levels[0] - lowering) < 1e-12

# One electron in a nondegenerate p orbital: the first-order term is quenched.
gap_D = 3.0
field = np.kron(np.diag([gap_D, gap_D, 0.0]), np.eye(2))
quenched = np.linalg.eigvalsh(field + zeta * LS)[0]
quenched_formula = -zeta**2 / (2 * gap_D)
assert abs(quenched / quenched_formula - 1) < 0.03  # higher orders ~ zeta/D

# Check the size of the spin-orbit integral by quadrature; fix its sign.
exponent = 0.7
probe = gto.M(atom="He 0 0 0", basis={"He": [[1, [exponent, 1.0]]]}, verbose=0)
element = probe.intor("int1e_prinvxp", comp=3)[2][0, 1]
top = quad(lambda r: r * np.exp(-2 * exponent * r**2), 0, np.inf)[0]
bottom = quad(lambda r: r**4 * np.exp(-2 * exponent * r**2), 0, np.inf)[0]
assert abs(abs(element) - top / bottom) < 1e-7
orientation = np.sign(element)


def spin_orbit(mol, orbitals):
    """Matrix of (l/r^3).s about the origin, in the given orbitals."""
    with mol.with_rinv_origin((0.0, 0.0, 0.0)):
        raw = orientation * mol.intor("int1e_prinvxp", comp=3)
    moved = [orbitals.T @ m @ orbitals for m in raw]
    return sum(np.kron(-1j * moved[a], spin[a]) for a in range(3))


# Uncontracted gallium basis.
raw_basis = gto.basis.load("def2-svp", "Ga")
primitives = sorted({(s[0], row[0]) for s in raw_basis for row in s[1:]})
basis = {"Ga": [[l, [e, 1.0]] for l, e in primitives],
         "C": "6-31g", "H": "6-31g"}

# Gallium 4p in the field of the closed-shell cation.
cation = gto.M(atom="Ga 0 0 0", basis=basis, charge=1, verbose=0)
mf_cation = scf.RHF(cation).run(conv_tol=1e-9)
assert mf_cation.converged
n_core = cation.nelectron // 2
virtual_energy = mf_cation.mo_energy[n_core:]
assert np.ptp(virtual_energy[:3]) < 1e-5
so_virtual = spin_orbit(cation, mf_cation.mo_coeff[:, n_core:])
first = np.linalg.eigvalsh(so_virtual[:6, :6])
assert np.ptp(first[:2]) < 1e-3 * np.ptp(first)
assert np.ptp(first[2:]) < 1e-3 * np.ptp(first)
unit_splitting = first[2:].mean() - first[:2].mean()
inverse_cube = unit_splitting / 1.5
bare_g = const.alpha**2 * 31 / 2
bare_cm = bare_g * unit_splitting * hartree_eV / wavenumber_eV
# Screening, core response and relativity of the orbital are left out.
assert abs(bare_cm / delta_cm - 1) < 0.3
g = delta / hartree_eV / unit_splitting

# Mixing with all other virtual orbitals tests the two-thirds rule.
mixed = np.linalg.eigvalsh(np.kron(np.diag(virtual_energy), np.eye(2))
                           + g * so_virtual)
mixed_splitting = mixed[2:6].mean() - mixed[:2].mean()
mixed_lowering = virtual_energy[:3].mean() - mixed[:2].mean()
ratio = mixed_lowering / mixed_splitting
assert abs(ratio - 2 / 3) < 0.05  # second-order mixing is a few per cent

# Planar GaC3 frame with rough assumed bond lengths (angstrom) and angle.
ga_c, c_h, angle_deg = 1.97, 1.09, 111.0
angle = np.radians(angle_deg)
atoms = [("Ga", (0.0, 0.0, 0.0))]
for phi in np.radians([0, 120, 240]):
    out = np.array([np.cos(phi), np.sin(phi), 0.0])
    side = np.array([-np.sin(phi), np.cos(phi), 0.0])
    up = np.array([0.0, 0.0, 1.0])
    carbon = ga_c * out
    atoms.append(("C", tuple(carbon)))
    for chi in np.radians([90, 210, 330]):
        direction = (-np.cos(angle) * out + np.sin(angle)
                     * (np.cos(chi) * side + np.sin(chi) * up))
        atoms.append(("H", tuple(carbon + c_h * direction)))
molecule = gto.M(atom=atoms, basis=basis, verbose=0)
mf_molecule = scf.RHF(molecule).run(conv_tol=1e-8)
assert mf_molecule.converged

# Freeze 14 gallium and 3 carbon core orbitals; use all remaining orbitals.
frozen = 17
orbital_energy = mf_molecule.mo_energy
assert orbital_energy[frozen] - orbital_energy[frozen - 1] > 0.02
active_energy = orbital_energy[frozen:]
so_active = spin_orbit(molecule, mf_molecule.mo_coeff[:, frozen:])
n_active = molecule.nelectron - 2 * frozen
h_free = np.kron(np.diag(active_energy), np.eye(2))
sum_free = 2 * active_energy[:n_active // 2].sum()


def molecular_shift(strength):
    """Change of the occupied one-electron energy sum in a fixed field."""
    values = np.linalg.eigvalsh(h_free + strength * so_active)
    return (values[:n_active].sum() - sum_free) * hartree_eV


shift_full = molecular_shift(g)
shift_half = molecular_shift(g / 2)
power_ratio = shift_full / shift_half
assert shift_full < 0
assert abs(power_ratio - 4) < 0.4  # linear term absent; higher orders small
assert abs(shift_full) < 0.2 * lowering

# Energy for removal of the three methyl groups.
atom = gto.M(atom="Ga 0 0 0", basis=basis, spin=1, verbose=0)
mf_atom = scf.UHF(atom).run(conv_tol=1e-8)
methyl_ch = 1.08
methyl_atoms = [("C", (0.0, 0.0, 0.0))]
for phi in np.radians([0, 120, 240]):
    methyl_atoms.append(("H", (methyl_ch * np.cos(phi),
                               methyl_ch * np.sin(phi), 0.0)))
methyl = gto.M(atom=methyl_atoms, basis=basis, spin=1, verbose=0)
mf_methyl = scf.UHF(methyl).run(conv_tol=1e-8)
assert mf_atom.converged and mf_methyl.converged
removal = (mf_atom.e_tot + 3 * mf_methyl.e_tot
           - mf_molecule.e_tot) * hartree_eV
assert removal > 0

# Carbon correction from rough level positions for J = 0, 1, 2.
carbon_cm = np.array([0.0, 16.0, 43.0])
carbon_lowering = np.average(carbon_cm, weights=[1, 3, 5]) * wavenumber_eV
total_correction = lowering + 3 * carbon_lowering


# Thermal population, with energies measured from the weighted mean.
def log_q(beta):
    return np.log(np.exp(-beta * levels).sum())


def thermal_energy(temperature):
    factor = 2 * np.exp(-delta / (kB_eV * temperature))
    return delta * factor / (1 + factor)


temperature = 900.0
beta = 1 / (kB_eV * temperature)
step = beta * 1e-4
mean_from_q = -(log_q(beta + step) - log_q(beta - step)) / (2 * step)
thermal = thermal_energy(temperature)
assert abs(mean_from_q + lowering - thermal) < 1e-7
x = delta * beta
q_ratio = (2 * np.exp(2 * x / 3) + 4 * np.exp(-x / 3)) / 6
assert abs(np.log(q_ratio) - (log_q(beta) - np.log(6))) < 1e-12
free_shift = -kB_eV * temperature * np.log(q_ratio)
assert abs(thermal_energy(1e8) - lowering) < 1e-5

print(f"Input Ga splitting: {delta_cm:.0f} cm^-1")
print(f"Ga splitting: {delta:.4f} eV")
print(f"Spin-orbit constant zeta: {zeta:.4f} eV")
print(f"Lowering of Ga ground level: {lowering:.4f} eV")
print(f"Same lowering: {lowering * eV * const.N_A / 1000:.2f} kJ/mol")
print(f"Correction per mean Ga-C bond: {-lowering / 3:.4f} eV")
print(f"Ga 4p mean inverse cube radius: {inverse_cube:.3f} bohr^-3")
print(f"Bare-nucleus estimate of splitting: {bare_cm:.0f} cm^-1")
print(f"Effective charge fitted to splitting: {2 * g / const.alpha**2:.1f}")
print(f"Lowering/splitting without mixing: {2 / 3:.4f}")
print(f"Lowering/splitting with mixing: {ratio:.4f}")
print(f"Lowering from mixed ratio: {ratio * delta:.4f} eV")
print(f"Assumed Ga-C length: {ga_c:.2f} angstrom")
print(f"Assumed C-H length in molecule: {c_h:.2f} angstrom")
print(f"Assumed Ga-C-H angle: {angle_deg:.0f} degrees")
print(f"Assumed C-H length in methyl: {methyl_ch:.2f} angstrom")
print(f"Orbital basis size of molecule: {molecule.nao_nr()}")
print(f"Molecular spin-orbit shift, frozen core: {shift_full * 1000:.3f} meV")
print(f"Molecular shift at half coupling: {shift_half * 1000:.3f} meV")
print(f"Ratio of full to half coupling shifts: {power_ratio:.3f}")
print(f"HF energy to remove 3 methyls, uncorrected: {removal:.3f} eV")
print(f"HF energy to remove 3 methyls, corrected: {removal - lowering:.3f} eV")
print(f"HF mean Ga-C energy, uncorrected: {removal / 3:.3f} eV")
print(f"HF mean Ga-C energy, corrected: {(removal - lowering) / 3:.3f} eV")
print(f"Chosen radical orbital gap D: {gap_D:.1f} eV")
print(f"Quenched radical shift, diagonalised: {quenched * 1000:.3f} meV")
print(f"Quenched radical shift, formula: {quenched_formula * 1000:.3f} meV")
print(f"Rough C levels: {carbon_cm[1]:.0f}, {carbon_cm[2]:.0f} cm^-1")
print(f"Lowering per C atom: {carbon_lowering:.4f} eV")
print(f"Lowering for three C atoms: {3 * carbon_lowering:.4f} eV")
print(f"Full atomisation correction: {-total_correction:.4f} eV")
print(f"Growth temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kB_eV * temperature:.4f} eV")
print(f"Splitting over kT: {x:.3f}")
print(f"Upper-level population: {thermal / delta:.3f}")
print(f"Mean electronic energy above ground: {thermal:.4f} eV")
print(f"Mean energy relative to weighted mean: {thermal - lowering:.4f} eV")
print(f"Partition function ratio to sixfold level: {q_ratio:.3f}")
print(f"Electronic free-energy shift: {free_shift:.4f} eV")
print(f"Mean electronic energy at 298.15 K: {thermal_energy(298.15):.4f} eV")
print("tests ok")
```

Printed output:

```
Input Ga splitting: 826 cm^-1
Ga splitting: 0.1024 eV
Spin-orbit constant zeta: 0.0683 eV
Lowering of Ga ground level: 0.0683 eV
Same lowering: 6.59 kJ/mol
Correction per mean Ga-C bond: -0.0228 eV
Ga 4p mean inverse cube radius: 2.774 bohr^-3
Bare-nucleus estimate of splitting: 754 cm^-1
Effective charge fitted to splitting: 34.0
Lowering/splitting without mixing: 0.6667
Lowering/splitting with mixing: 0.6908
Lowering from mixed ratio: 0.0707 eV
Assumed Ga-C length: 1.97 angstrom
Assumed C-H length in molecule: 1.09 angstrom
Assumed Ga-C-H angle: 111 degrees
Assumed C-H length in methyl: 1.08 angstrom
Orbital basis size of molecule: 119
Molecular spin-orbit shift, frozen core: -7.447 meV
Molecular shift at half coupling: -1.825 meV
Ratio of full to half coupling shifts: 4.081
HF energy to remove 3 methyls, uncorrected: 5.100 eV
HF energy to remove 3 methyls, corrected: 5.031 eV
HF mean Ga-C energy, uncorrected: 1.700 eV
HF mean Ga-C energy, corrected: 1.677 eV
Chosen radical orbital gap D: 3.0 eV
Quenched radical shift, diagonalised: -0.786 meV
Quenched radical shift, formula: -0.777 meV
Rough C levels: 16, 43 cm^-1
Lowering per C atom: 0.0036 eV
Lowering for three C atoms: 0.0109 eV
Full atomisation correction: -0.0791 eV
Growth temperature: 900 K
Thermal energy kT: 0.0776 eV
Splitting over kT: 1.320
Upper-level population: 0.348
Mean electronic energy above ground: 0.0357 eV
Mean energy relative to weighted mean: -0.0326 eV
Partition function ratio to sixfold level: 1.233
Electronic free-energy shift: -0.0163 eV
Mean electronic energy at 298.15 K: 0.0037 eV
tests ok
```
